The Area Rule for Interface-Trap Conductance on a Logarithmic Frequency Axis

Take a resistor R in series with a capacitor C, driven by a voltage proportional to exp(iωt). With τ = RC, the admittance is

Y = 1/[R + 1/(iωC)] = iωC/(1 + iωτ).

Multiplying numerator and denominator by 1 − iωτ gives

Y = (ω²Cτ + iωC)/(1 + ω²τ²).

The real part is the parallel conductance G. Divided by ω, it is

G/ω = C ωτ/(1 + ω²τ²).

Plotted against ln ω, this is a symmetric peak of height C/2 centred at ωτ = 1. Since d ln ω = dω/ω, the substitution x = ωτ gives its area:

∫₀^∞ (G/ω) d ln ω = C ∫₀^∞ dx/(1 + x²) = (π/2) C.

The time constant has dropped out, because changing τ shifts the peak along the logarithmic axis without altering its shape. The division by ω is essential: G itself tends to C/τ at high frequency, so its own integral over ln ω diverges. The logarithm is natural. On an axis marked in decades the area is smaller by a factor ln 10, which makes it 0.682 C.

An interface trap behaves as such a series circuit. Consider an n-type semiconductor whose surface is depleted, with N traps per area at one energy, each occupied with probability f. Electrons of surface density n are captured with coefficient κ and emitted at rate e:

df/dt = κn(1 − f) − e f.

In equilibrium κn₀(1 − f₀) = e f₀. Let the surface potential change by a small δψ exp(iωt). If the electrons are nondegenerate and stay in equilibrium with the bulk, δn/n₀ = qδψ/kT. With e unchanged by the signal, the first-order terms are

iω δf = κ(1 − f₀) δn − (κn₀ + e) δf.

The equilibrium condition turns the last bracket into

κn₀ + e = κn₀[1 + (1 − f₀)/f₀] = κn₀/f₀ ≡ 1/τ.

Collecting δf on the left and multiplying by τ = f₀/(κn₀) gives

(1 + iωτ) δf = f₀(1 − f₀) qδψ/kT.

A rise in surface potential draws electrons into the traps, so the conventional current from the surface into the semiconductor is +qN dδf/dt. Dividing by δψ,

Y = iωC/(1 + iωτ),  C = q²N f₀(1 − f₀)/kT.

The loss arises because the occupation lags behind the potential. As a test, the nonlinear rate equation was followed in time for f₀ = 0.3 with a potential amplitude of 10⁻³ kT/q; the ratio of its conductance to this formula was 1.000000.

Now let many traps respond to the same surface potential. They are then in parallel and their admittances add. Let dC(τ) ≥ 0 be the capacitance belonging to time constants between τ and τ + dτ. Then

G_p/ω = ∫ ωτ/(1 + ω²τ²) dC(τ).

The integrand is nowhere negative, so the order of integration over ω and τ may be exchanged:

∫₀^∞ (G_p/ω) d ln ω = ∫ dC(τ) ∫₀^∞ dx/(1 + x²) = (π/2) C_it,  C_it = ∫ dC(τ).

This is the area rule. No assumption about the shape of the distribution was used. The total C_it is also the difference between the low- and high-frequency parallel capacitances, since each trap contributes C/(1 + ω²τ²), which falls from C to zero; a lossless depletion capacitance C_D cancels from the difference. For a network of 60 random time constants spread over 12 decades, with random capacitances, numerical integration gave an area of 1.570796 times the total capacitance, which is π/2 to the digits shown.

Traps distributed in energy are a case of particular use. If D(E) is their density per area and energy,

C_it = q² ∫ D(E) f₀(1 − f₀)/kT dE.

The equilibrium occupation f₀ = 1/{1 + exp[(E − E_F)/kT]}, with any level degeneracy absorbed into E, obeys df₀/dE = −f₀(1 − f₀)/kT. For a flat density D_it the integral over energy therefore becomes an integral of df₀ from 0 to 1, and C_it = q²D_it. With D_it quoted per eV, this reads C_it = qD_it in F/cm².

If κ is also independent of energy, then τ = f₀τ_m with τ_m = 1/(κn₀). Writing x = ωτ_m from here on,

G_p/ω = C_it ∫₀¹ x f₀/(1 + x²f₀²) df₀ = C_it ln(1 + x²)/(2x).

Setting the derivative to zero gives ln(1 + x²) = 2x²/(1 + x²). Its nonzero solution is x = 1.980, where the peak height is 0.4024 C_it. The peak is lower than C_it/2 because it is broader, while the area must remain the same. To verify this, integrate by parts:

∫ ln(1 + x²)/(2x²) dx = −ln(1 + x²)/(2x) + ∫ dx/(1 + x²).

The area up to x is therefore C_it F(x), with

F(x) = arctan x − ln(1 + x²)/(2x).

F vanishes at x = 0 and tends to π/2 at infinity. A measurement between x₁ and x₂ recovers the fraction (2/π)[F(x₂) − F(x₁)]. For small x₁ the missing lower part of F is about x₁/2. For large x₂ the missing upper part is about (1 + ln x₂)/x₂, which falls slowly because levels far above the Fermi level have small f₀ and respond quickly.

An energy-dependent capture cross section changes τ(E) but not C_it, and so leaves the area alone. A varying D(E) changes what C_it means: it is then a thermal average. If D varies as exp(E/E₀) about its value at the Fermi level, put a = kT/E₀ < 1. Since exp[(E − E_F)/kT] = (1 − f₀)/f₀, the average exceeds the value at the Fermi level by the factor

∫₀¹ [(1 − f₀)/f₀]^a df₀ = Γ(1 − a)Γ(1 + a) = πa/sin(πa).

For E₀ = 0.2 eV at 300 K this is 1.028. The area still gives C_it; reading D at the Fermi level from it overstates that value by 2.8%.

The rule has a second derivation that does not require the response to be written as a sum of traps. Define the complex capacitance

c(ω) = Y_p/(iω) = C_p − iG_p/ω.

With the convention exp(iωt), a causal response is analytic in the lower half of the complex ω plane. Suppose that c is finite and continuous at ω = 0, and tends uniformly to a real constant c(∞) in that half-plane. Integrate [c(ω) − c(∞)]/ω along the real axis from left to right, passing below the origin on a small semicircle, and close the path by a large semicircle below. The total is zero, and the large semicircle contributes nothing in the limit. The small one runs counterclockwise through half a turn and contributes iπ[c(0) − c(∞)]. Hence, with P denoting the principal value,

P∫₋∞^∞ [c(ω) − c(∞)]/ω dω = −iπ[c(0) − c(∞)].

Take the imaginary part. Because the response to a real signal is real, Im c is odd in ω and Im c/ω is even. Twice the integral over positive frequencies therefore equals −π[c(0) − c(∞)]. Using Im c = −G_p/ω,

∫₀^∞ (G_p/ω) d ln ω = (π/2)[c(0) − c(∞)].

A Cole–Cole response, c = C/[1 + (iωτ)^0.6], was integrated directly as a test and again gave 1.570796 C.

This form shows where the rule fails. If a dc path gives G_p(0) = G₀ > 0, then c has a pole at zero frequency. A constant G₀ adds G₀/ω₁ to an area measured upward from ω₁, and this grows without limit as ω₁ decreases.

The measured quantity also needs care. A metal-oxide-semiconductor capacitor has its oxide capacitance C_ox in series with the surface admittance Y_p, whose capacitance C_p now includes C_D. If Y_m = G_m + iωC_m is measured,

Y_p = iωC_ox Y_m/(iωC_ox − Y_m).

The numerator is −ω²C_oxC_m + iωC_oxG_m and the denominator is −G_m + iω(C_ox − C_m). Multiplying both by the conjugate of the denominator, the real part of the new numerator is

ω²C_oxC_mG_m + ω²C_oxG_m(C_ox − C_m) = ω²C_ox²G_m.

Therefore

G_p/ω = ωC_ox²G_m/[G_m² + ω²(C_ox − C_m)²].

Without this correction, the area under G_m/ω is (π/2)(C_LF − C_HF), where C_LF = C_ox(C_D + C_it)/(C_ox + C_D + C_it) and C_HF = C_oxC_D/(C_ox + C_D). Subtracting the two fractions shows that the result is too small by the factor

(C_LF − C_HF)/C_it = C_ox²/[(C_ox + C_D + C_it)(C_ox + C_D)].

For a numerical case, take silicon with a 10 nm silicon dioxide layer at 300 K, relative permittivities 11.7 and 3.9, a donor density N_D = 10¹⁶ cm⁻³, and bands bent upward by 0.20 eV at the surface. Let D_it = 10¹¹ cm⁻² eV⁻¹, the capture cross section be 10⁻¹⁵ cm² and the electron speed 10⁷ cm/s. These are rough typical values. The oxide and trap capacitances are

C_ox = 3.9 × 8.854×10⁻¹⁴/10⁻⁶ F/cm² = 345.3 nF/cm²,

C_it = 1.602×10⁻¹⁹ × 10¹¹ F/cm² = 16.02 nF/cm².

For the depletion capacitance, let v be the band bending divided by kT, and measure depth in Debye lengths, here L_D = 40.9 nm. The electron density is N_D e⁻ᵛ, so Poisson's equation is v″ = 1 − e⁻ᵛ. Multiplying by v′ and integrating from the neutral bulk, where v and v′ vanish, gives v′² = 2(v − 1 + e⁻ᵛ). The surface charge is proportional to |v′|, and its derivative with respect to surface potential is

C_D = (ε_s/L_D)(1 − e⁻ᵛ)/√[2(v − 1 + e⁻ᵛ)],

where ε_s is the permittivity of silicon. With v = 200/25.85 = 7.74, this is 69.0 nF/cm².

The surface electron density is 10¹⁶e⁻ᵛ = 4.37×10¹² cm⁻³, so

τ_m = 1/(10⁻¹⁵ × 10⁷ × 4.37×10¹²) s = 22.9 μs.

The peak lies at 1.980/(2πτ_m) = 13.8 kHz with height 0.4024 × 16.02 = 6.45 nF/cm². The full area is (π/2) × 16.02 = 25.17 nF/cm². Without removal of the oxide it would be (π/2)(68.22 − 57.51) = 16.8 nF/cm², or 0.669 of the correct value.

A sweep from 100 Hz to 1 MHz covers x from 0.0144 to 143.9. The missing fractions are about (2/π)(0.0072) = 0.005 at the bottom and (2/π)(1 + 4.97)/143.9 = 0.026 at the top. The sweep therefore recovers 0.969 of the area, and a trap density of 9.69×10¹⁰ cm⁻² eV⁻¹.

Real interfaces break the assumption of one common surface potential, since charges in the oxide make it vary from place to place. Model the surface as patches with area fractions a_j, wide enough for lateral currents to be neglected. Each patch has its own complex capacitance c_j in series with C_ox. Put u_j = C_ox + c_j. Since C_ox c_j/(C_ox + c_j) = C_ox − C_ox²/u_j, the whole device has

c_m = C_ox − C_ox² Σ a_j/u_j.

Removing a single oxide capacitance defines u_eff = C_ox + c_eff through c_m = C_ox − C_ox²/u_eff. Thus

1/u_eff = Σ a_j/u_j.

For ω in the lower half-plane, s = iω has positive real part. Each trap term C/(1 + sτ) then has positive real part, and so do u_j and 1/u_j. The sum cannot vanish, u_eff is analytic, and the contour result applies:

area = (π/2){1/Σ[a_j/(C_ox + C_D,j + C_it,j)] − 1/Σ[a_j/(C_ox + C_D,j)]}.

If all patches have the same C_D and C_it, this is again (π/2)C_it, whatever their time constants. If only C_D varies, let H(t) = 1/Σ[a_j/(C_ox + C_D,j + t)]. Then

dH/dt = Σ[a_j/(C_ox + C_D,j + t)²]/{Σ[a_j/(C_ox + C_D,j + t)]}² ≥ 1

by the Cauchy–Schwarz inequality. The area, (π/2)[H(C_it) − H(0)], is therefore at least (π/2)C_it.

If the trap capacitance itself varies strongly, the area no longer gives its mean. Three patches with fractions 0.5, 0.3, 0.2, depletion capacitances 0.1, 0.5, 2.0 and trap capacitances 0.2, 1.0, 4.0, all in units of C_ox, give area/(π/2) = 0.489, although the mean trap capacitance is 1.2. Part of this shortfall comes from pairing large trap capacitances with large depletion capacitances. The same formula gives 0.732 for a common depletion capacitance of 0.6, and 1.35, above the mean, when the depletion capacitances are assigned in reverse order.

In the silicon example, give the band bending a Gaussian spread of 40 meV, keeping its mean, D_it and the cross section fixed. The full area rises by only 0.04%, but the peak falls from 6.45 to 4.39 nF/cm². Dividing this height by 0.4024q, as for a uniform surface, gives 6.8×10¹⁰ cm⁻² eV⁻¹, 32% below the input. The area in the same sweep gives 9.36×10¹⁰, 6% below it. The broader curve loses more of its area outside the window, but much less than it loses in height.

Series resistance r changes c to c/(1 + iωrc), which tends to zero at infinite frequency. The full integral then becomes (π/2)(C_D + C_it), here (π/2) × 85.0 nF/cm², and counts the depletion capacitance as if it belonged to traps. In a limited sweep the effect is smaller. To first order in r, G_p/ω gains about ωrC_D², and integration over ln ω up to ω₂ adds ω₂rC_D². A wafer 0.5 mm thick with mobility 1200 cm²/Vs has r = 0.026 Ω cm², contacts excluded, for an electrode wide compared with the wafer thickness; under a smaller dot the current spreads and r per area is lower. For the uniform surface the estimate is 3.1% of the full trap area, and the complete calculation gives 3.2%. This nearly cancels the loss from the finite window, but the agreement is accidental: the two errors respond differently to the upper frequency, the doping and the band bending. Stopping the sweep at 300 kHz, for example, raises the window loss to 7.5% and lowers the resistive gain to 1.0%. At the low end, a dc conductance of 158 nS/cm² in parallel with the surface admittance would add 1%. The same leak across the whole capacitor would add about half as much again, because removing the oxide magnifies it.

The assumed D_it is high for a well-annealed silicon interface, where roughly 10¹⁰ cm⁻² eV⁻¹ can be reached. With everything else fixed, the trap area would then be ten times smaller and the resistive error about 30% of it, so r must be removed before integrating. Capture cross sections vary widely between real traps; this moves the peak and the window error, but not the full area. Traps inside the oxide that exchange charge by tunnelling lie outside the model; where present, they add loss that the area does not separate from that of interface traps. Several other neglected effects can be estimated, and those that follow are small here. The surface hole-to-electron ratio is 5×10⁻⁶, so hole capture is negligible for comparable capture coefficients. With the 40 meV spread the ratio reaches 0.06 only three standard deviations out, beyond which lies about 0.1% of the area; for a surface biased near midgap or into inversion the one-carrier model no longer applies. The bulk electron density is 4×10⁻⁴ of the effective density of states. The semiconductor charge produces an oxide field of 0.07 MV/cm, far below breakdown at roughly 10 MV/cm, and for a 3.1 eV barrier and a mass of 0.5 electron masses the tunnelling factor is about exp(−128). A surface signal of 10 mV raises the fundamental of the electron density 1.9% above its linear value; this indicates the onset of nonlinearity, not the error in the area. The numerical output lists these values together with the inputs.

Table of computed values

```
Simulated / formula trap conductance: 1.000000
Area / total C, one time constant: 1.570796
Area / total C, two, six decades apart: 1.570796
Area / total C, 60 random, 12 decades: 1.570796
Area / total C, Cole-Cole exponent 0.6: 1.570796
Area / total C, flat continuum: 1.570796; pi/2 = 1.570796
Area / total C on a decade axis: 0.6822
Continuum peak: w*tau_m = 1.980, height/C_it = 0.4024
Inputs: T = 300 K, oxide = 10 nm
Inputs: doping = 1.0e+16 cm^-3, bending = 0.20 V
Input D_it = 1.00e+11 cm^-2 eV^-1
Inputs: cross section = 1e-15 cm^2, speed = 1e+07 cm/s
Inputs: relative permittivity Si 11.7, SiO2 3.9
Thermal voltage = 25.85 mV; Debye length = 40.9 nm
C_ox = 345.3 nF/cm^2; C_D = 69.00 nF/cm^2
C_it = 16.022 nF/cm^2
Surface electron density = 4.367e+12 cm^-3
tau_m = 22.90 us
Peak frequency = 13.76 kHz
Peak G_p/w = 6.447 nF/cm^2
Full area after oxide removal = 25.167 nF/cm^2
D_it from full area = 1.0000e+11 cm^-2 eV^-1
C_LF = 68.22, C_HF = 57.51 nF/cm^2 (with oxide)
Area without oxide removal = 16.831 nF/cm^2
Uncorrected area / correct area = 0.669
Window: 100 Hz to 1 MHz
Window limits w*tau_m = 0.0144 and 143.9
Fraction of area in window = 0.9690
D_it from window = 9.690e+10 cm^-2 eV^-1
Patch test, equal C: area/(pi/2) = 0.80000 (C_ox = 1)
Patch test, unequal C: area/(pi/2) = 0.4890, mean C_it = 1.2000
Surface-potential spread = 40 mV
With spread: full area / (pi/2 C_it) - 1 = 4.30e-04
With spread: window fraction = 0.9355
With spread: peak G_p/w = 4.391 nF/cm^2
With spread: D_it from peak = 6.812e+10 cm^-2 eV^-1
With spread: D_it from window area = 9.355e+10 cm^-2 eV^-1
Inputs: mobility = 1200 cm^2/Vs, wafer = 0.5 mm
Series resistance = 0.0260 ohm cm^2
Resistance adds to window area: 0.0317 of pi/2 C_it
Full area with resistance / (pi/2) = 85.02 nF/cm^2
Dc conductance adding 1% = 158.1 nS/cm^2
D_it varying as exp(E/0.2 eV): C_it factor = 1.0280
Surface ac amplitude = 10 mV; excess density response = 0.0188
Input n_i = 1e+10 cm^-3; surface hole/electron ratio = 5.2e-06
Input N_c = 2.8e+19 cm^-3; bulk n/N_c = 3.6e-04
Oxide field from semiconductor charge = 0.070 MV/cm
Inputs: oxide barrier = 3.1 eV, mass = 0.5 m_e
Tunnelling factor = exp(-128)
```
